# Mean Si-H Bond Enthalpy of Silane from Formation Enthalpies

## Problem

Silane, SiH\(_4\), is a precursor for the chemical vapour deposition of silicon. The formation enthalpies of three gases at 298.15 K are

- Si(g): \(f_{\rm Si}=450\) kJ/mol
- H(g): \(f_{\rm H}=218\) kJ/mol
- SiH\(_4\)(g): \(f_{\rm SiH_4}=34\) kJ/mol

Each value is per mole of the species named and is measured from the elements in their reference forms, solid silicon and H\(_2\) gas. All gases are treated as ideal.

The mean Si-H bond enthalpy \(B\) is one quarter of the enthalpy of complete atomization,

\[
\mathrm{SiH_4(g)}\rightarrow \mathrm{Si(g)}+4\,\mathrm{H(g)} .
\]

**(a)** Show that \(B\) is about 322 kJ/mol, and convert it to eV per bond.

**(b)** How does an error in each formation enthalpy affect \(B\)? How large an error can arise from rounding the three data to whole kJ/mol?

**(c)** Find the corresponding mean change of internal energy per bond.

**(d)** An electronic-structure calculation that uses none of the three data gives two contributions to \(B\): 336.0 kJ/mol from the electronic energy and \(-22.0\) kJ/mol from zero-point vibration. Add the thermal contribution at 298.15 K and compare the sum with (a).

**(e)** How does \(B\) depend on temperature when silane is a rigid rotor with harmonic vibrations? Consider low temperature, high temperature, and 900 K, a rough typical temperature for deposition from silane.

**(f)** The same calculation gives an average of 332.7 kJ/mol per bond for removing the first two H atoms, and \(f_{\rm H}=218.3\) kJ/mol. Find the average for the last two H atoms and the enthalpy of SiH\(_4\rightarrow\) SiH\(_2\) + H\(_2\). What do these numbers, and the enthalpy of depositing solid silicon, say about the use of \(B\)?

## Solution

### (a) The mean bond enthalpy

Let \(h(X)\) be the molar enthalpy of species \(X\) on some common scale. The definition of \(B\) is

\[
4B=h(\mathrm{Si,g})+4h(\mathrm H)-h(\mathrm{SiH_4}).
\tag{1}
\]

Products enter with a plus sign and the reactant with a minus sign. The factor 4 on the left is the number of Si-H bonds in the molecule. Atomization breaks these four bonds and leaves free atoms, so the whole enthalpy change is shared among them.

The data are not values of \(h\) itself. They are differences from the elements:

\[
\begin{aligned}
f_{\rm Si}&=h(\mathrm{Si,g})-h(\mathrm{Si,s}),\\
f_{\rm H}&=h(\mathrm H)-\tfrac12h(\mathrm{H_2}),\\
f_{\rm SiH_4}&=h(\mathrm{SiH_4})-h(\mathrm{Si,s})-2h(\mathrm{H_2}).
\end{aligned}
\]

The factor \(\tfrac12\) appears because one mole of H atoms is made from half a mole of H\(_2\). Solve each line for the enthalpy of the gas and insert it in (1):

\[
\begin{aligned}
4B={}&\left[f_{\rm Si}+h(\mathrm{Si,s})\right]
+4\left[f_{\rm H}+\tfrac12h(\mathrm{H_2})\right]\\
&-\left[f_{\rm SiH_4}+h(\mathrm{Si,s})+2h(\mathrm{H_2})\right].
\end{aligned}
\]

The term \(h(\mathrm{Si,s})\) occurs once with each sign. The hydrogen terms are \(4\times\tfrac12h(\mathrm{H_2})=2h(\mathrm{H_2})\) and \(-2h(\mathrm{H_2})\). Both references cancel, because the reaction has the same number of atoms of each element on its two sides. What remains is

\[
B=\frac{f_{\rm Si}+4f_{\rm H}-f_{\rm SiH_4}}{4}.
\tag{2}
\]

With the data,

\[
4B=450+4(218)-34=450+872-34=1288\ \mathrm{kJ/mol},
\]

\[
B=\frac{1288}{4}=322\ \mathrm{kJ/mol}.
\]

One eV per particle corresponds to \(N_{\rm A}e=96.485\) kJ/mol, where \(N_{\rm A}\) is the Avogadro constant and \(e\) the elementary charge. Hence

\[
B=\frac{322}{96.485}\ \mathrm{eV}=3.34\ \mathrm{eV\ per\ bond}.
\]

The positive formation enthalpy of silane lowers \(B\). Silane already lies 34 kJ/mol above the elements, so less enthalpy is needed to lift it to the level of the free atoms.

### (b) Errors in the data

Equation (2) is linear, so small errors \(\delta f\) give

\[
\delta B=\tfrac14\,\delta f_{\rm Si}+\delta f_{\rm H}-\tfrac14\,\delta f_{\rm SiH_4}.
\]

A rise of 4 kJ/mol in \(f_{\rm Si}\) raises \(B\) by 1 kJ/mol. The same rise in \(f_{\rm SiH_4}\) lowers it by 1 kJ/mol. In \(f_{\rm H}\) it raises \(B\) by the full 4 kJ/mol, because each broken bond releases one H atom.

Rounding to whole numbers changes each datum by at most 0.5 kJ/mol. In the worst case all three contributions have the same sign, and

\[
|\delta B|\le \tfrac14(0.5)+0.5+\tfrac14(0.5)=0.75\ \mathrm{kJ/mol}.
\]

This bound covers rounding alone. The uncertainty of the underlying data has to be added separately.

### (c) Enthalpy and internal energy

Enthalpy is \(H=U+pV\), and for \(n\) moles of ideal gas \(pV=nRT\). Atomization turns one mole of gas into five, so \(\Delta n=5-1=4\). At fixed temperature,

\[
\Delta U=\Delta H-\Delta n\,RT=4B-4RT .
\]

Division by four gives the mean bond energy

\[
\frac{\Delta U}{4}=B-RT=322.0-2.48=319.5\ \mathrm{kJ/mol}.
\]

The difference \(RT\) is the work per bond done against constant pressure to make room for the additional gas. It is less than one percent of \(B\), but it matters when a tabulated enthalpy is compared with a computed energy.

### (d) Comparison with an electronic-structure calculation

The two contributions given in the problem were obtained as follows. Hartree-Fock theory in the 6-31G* basis supplied the molecular geometries, with an Si-H length of 1.475 Å in silane. It also supplied the harmonic vibrations, from second derivatives of the energy taken close to the minimum.

The electronic energy was assembled from three parts:

\[
E=E_{\rm HF}^{(3)}+E_{\rm CCSD(T)}^{(2)}
+\left[E_{\rm MP2}^{(\infty)}-E_{\rm MP2}^{(2)}\right].
\]

The superscripts 2 and 3 denote the cc-pVDZ and cc-pVTZ bases. The first term is a total energy, and the others are correlation energies of the valence electrons. The bracket estimates what the coupled-cluster term misses in its small basis. Its limit rests on the assumed law \(E^{(X)}=E^{(\infty)}+A/X^3\), which gives

\[
27E^{(3)}=27E^{(\infty)}+A,\qquad
8E^{(2)}=8E^{(\infty)}+A .
\]

Subtraction removes the unknown \(A\):

\[
E^{(\infty)}=\frac{27E^{(3)}-8E^{(2)}}{19}.
\]

The zero-point contribution to \(B\) is negative. Silane has vibrational energy even at 0 K and the free atoms have none, so part of the cost of atomization is already paid.

For the thermal contribution, count the enthalpy that each gas gains between 0 K and \(T\). An atom gains \(\tfrac32RT\) from translation and \(RT\) from \(pV\), together \(\tfrac52RT\). Five moles of atoms gain \(\tfrac{25}{2}RT\). Silane gains \(\tfrac32RT\) from translation, \(\tfrac32RT\) from classical rotation and \(RT\) from \(pV\), together \(4RT\), and in addition the thermal energy of its vibrations. With no vibration excited, the contribution per bond is

\[
\frac14\left(\frac{25}{2}-4\right)RT=\frac{17}{8}RT
=\frac{17}{8}(2.48)=5.27\ \mathrm{kJ/mol}.
\]

The computed vibrations reduce this slightly, to 5.2 kJ/mol. The sum is

\[
B_{\rm calc}=336.0-22.0+5.2=319.2\ \mathrm{kJ/mol}.
\]

This lies 2.8 kJ/mol, or 0.9 percent, below the value from the formation enthalpies. The calculation leaves out correlation of the core electrons, relativity (including the fine structure of the Si atom) and anharmonicity, and its basis correction is approximate. It is an independent estimate and not an exact reference. Its convergence with respect to the basis has not been established. For H\(_2\) the same scheme overestimates the electronic binding energy by 2.6 kJ/mol, so the decimals of the computed values serve the arithmetic and do not indicate their accuracy. If the harmonic frequencies were 10 percent lower, the zero-point term would shrink from 22.0 to 19.8 kJ/mol, which by itself would raise \(B_{\rm calc}\) by 2.2 kJ/mol. A shift of this size is realistic: the computed frequencies lie 8 to 11 percent above the measured fundamentals of silane (914, 975, 2187 and 2191 cm\(^{-1}\)), whose half-sum gives about 20.1 kJ/mol per bond. This shows how sensitive the sum is to the vibrations. It does not identify the cause of the difference.

A second comparison shows where the difference sits. From the data, the reaction SiH\(_4\rightarrow\) Si(g) + 2H\(_2\) costs \(f_{\rm Si}-f_{\rm SiH_4}=416\) kJ/mol, and the calculation gives 403.4 kJ/mol. The computed value is 3 percent low relative to the data. The computed \(f_{\rm H}\), 218.3 kJ/mol, agrees with the given 218 kJ/mol to 0.3 kJ/mol. This agreement is partly a cancellation. The electronic binding energy of H\(_2\) comes out as 460.7 instead of 458.1 kJ/mol and its zero-point energy as 27.8 instead of 26.1 kJ/mol, and correcting either one alone gives 217.0 or 219.2 kJ/mol. The disagreement in \(B\) therefore enters through the enthalpy of SiH\(_4\rightarrow\) Si(g) + 2H\(_2\) and not through \(f_{\rm H}\). The relative error falls from 3 to 0.9 percent because nearly the same absolute error is measured against the full atomization enthalpy, 1288 kJ/mol, instead of 416 kJ/mol.

### (e) Dependence on temperature

Let \(D\) be the electronic contribution per bond and \(\varepsilon_i\) the molar quantum of vibration \(i\). Silane has five atoms and hence \(3\times5-6=9\) vibrations. With the thermal terms of part (d),

\[
B(T)=D-\frac18\sum_{i=1}^{9}\varepsilon_i+\frac{17}{8}RT
-\frac14\sum_{i=1}^{9}\frac{\varepsilon_i}{e^{\varepsilon_i/RT}-1}.
\tag{3}
\]

The factor \(\tfrac18\) is the \(\tfrac12\) of the zero-point energy times the \(\tfrac14\) of the average over bonds. Thermal excitation of the electrons is neglected. This is not exact for the Si atom, whose fine-structure levels at 77 and 223 cm\(^{-1}\) would add about 0.3 kJ/mol per bond at 298.15 K and 0.4 kJ/mol at 900 K. The spin-orbit lowering of its ground level, also omitted, would subtract about 0.45 kJ/mol.

**Low temperature.** When \(RT\) is much smaller than every \(\varepsilon_i\), the last sum is exponentially small and \(B\) rises with slope \(\tfrac{17}{8}R\). Rotation must still be classical, so this form does not hold down to 0 K itself. At 0 K all thermal terms vanish, and the computed value is \(336.0-22.0=314.0\) kJ/mol.

**High temperature.** When \(RT\) is much larger than every \(\varepsilon_i\), expansion of the exponential gives

\[
\frac{\varepsilon_i}{e^{\varepsilon_i/RT}-1}\approx RT-\frac{\varepsilon_i}{2}.
\]

The last term of (3) then becomes \(-\tfrac94RT+\tfrac18\sum_i\varepsilon_i\). Its second part cancels the zero-point term, and

\[
B(T)\approx D+\left(\frac{17}{8}-\frac{18}{8}\right)RT=D-\frac{RT}{8}.
\]

In this limit \(B\) falls slowly. Between the limits the slope is

\[
\frac{dB}{dT}=\frac{17}{8}R-\frac14C_{\rm vib},\qquad
C_{\rm vib}=R\sum_i\left(\frac{y_i}{\sinh y_i}\right)^2,\quad
y_i=\frac{\varepsilon_i}{2RT}.
\]

Because \(\sinh y/y\) increases with \(y\), and \(y_i\) falls on heating, \(C_{\rm vib}\) rises steadily from 0 to \(9R\). The slope changes sign once, where \(C_{\rm vib}=\tfrac{17}{2}R\), so \(B\) has a single maximum within this model, near 3000 K with the computed quanta. Both the maximum and the high-temperature limit are formal: real silane becomes anharmonic and decomposes well before they are reached.

**At 900 K.** Without vibrational excitation, the increase from 298.15 K would be

\[
5.27\left(\frac{900}{298.15}-1\right)=10.6\ \mathrm{kJ/mol}.
\]

Equation (3) with the computed quanta gives 6.4 kJ/mol. The excited vibrations of silane thus take back about 4.2 kJ/mol per bond. With the softer measured fundamentals they take back 4.7 kJ/mol, and the increase is 5.9 kJ/mol. Adding the increase to the value from the data gives

\[
B(900\ \mathrm K)\approx322+6=328\ \mathrm{kJ/mol}.
\]

The correction is 2 percent of \(B\). It exceeds the rounding bound of part (b), but it does not change the scale of the bond strength.

### (f) What the mean can and cannot describe

The four bonds of silane are equivalent by symmetry, but removing the H atoms one after another does not cost the same each time. After each removal the remaining fragment has a different geometry and electronic structure. Enthalpy is a state function, so only the sum of the four steps is fixed by (1).

Let \(B_{12}\) be the average for the first two removals and \(B_{34}\) that for the last two. Both describe two bonds, so

\[
4B=2B_{12}+2B_{34},\qquad B_{34}=2B-B_{12}.
\]

All terms must come from the same calculation:

\[
B_{34}=2(319.2)-332.7\approx306\ \mathrm{kJ/mol}.
\]

The two averages differ by about 27 kJ/mol, which is much more than the thermal correction. They do not give the enthalpy of the first bond alone, which would require the enthalpy of SiH\(_3\).

For the elimination of H\(_2\), first remove two H atoms and then join them. The first stage costs \(2B_{12}\). The second returns \(2f_{\rm H}\), because making two moles of H atoms from one mole of H\(_2\) costs that amount. Therefore

\[
\Delta H(\mathrm{SiH_4\rightarrow SiH_2+H_2})
=2B_{12}-2f_{\rm H}=665.4-436.6=228.8\ \mathrm{kJ/mol}.
\]

Two Si-H bonds are broken, yet the reaction costs about 90 kJ/mol less than one mean bond, because a strong H-H bond forms. The same calculation misses the data for SiH\(_4\rightarrow\) Si(g) + 2H\(_2\) by 12.6 kJ/mol, so the computed enthalpies in this part are estimates of size and not accurate values. A decomposition path therefore cannot be judged by counting broken bonds alone. Nor is 228.8 kJ/mol an activation energy, because it compares only reactants with products. On the potential energy surface the highest point of the path cannot lie below the products, but how far above them it lies requires a separate calculation.

The overall deposition reaction makes the point more strongly. For

\[
\mathrm{SiH_4(g)}\rightarrow\mathrm{Si(s)}+2\,\mathrm{H_2(g)},
\]

the products are the reference elements, so \(\Delta H=-f_{\rm SiH_4}=-34\) kJ/mol at 298.15 K. The same value follows from the bonds. Atomization costs 1288 kJ/mol, condensation of the silicon atoms returns 450 kJ/mol, and formation of two moles of H\(_2\) returns 872 kJ/mol:

\[
1288-450-872=-34\ \mathrm{kJ/mol}.
\]

Four bonds of 322 kJ/mol are broken, and the reaction still releases heat.

Where the gas in a deposition reactor is at 900 K, \(B\) is by part (e) about 6 kJ/mol larger than at 298.15 K. The larger departure from the present model is that silane need not break up into free atoms. It can lose H\(_2\) in the gas, or react at a silicon surface where new Si-Si and Si-H bonds form. The value 322 kJ/mol describes the complete atomization of silane and the average strength of its bonds. It does not carry over unchanged to fragments: for SiH\(_2\), two computed mean bonds would give \(2(319.2)\approx638\) kJ/mol, whereas the calculation gives \(2B_{34}\approx611\) kJ/mol. A growth rate requires the barriers of the actual reaction steps, the state of the surface, and the temperature and pressure of the gas.
